# Effective tunnelling thickness of a barrier with Gaussian roughness: test program

```python
"""Tunnelling through a barrier of Gaussian random thickness.
Result under test: <exp(-2 kappa t)> = exp(-2 kappa t_eff),
    t_eff = t0 - kappa s^2,
t0: mean thickness, s: rms thickness fluctuation, kappa: decay constant of the
wave function in the barrier. Current-weighted mean thickness: t0 - 2 kappa s^2.
Lengths are in nm, energies in eV, kappa in 1/nm.
The local law is also compared with 2D wave scattering from rough barriers."""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expi, ndtr

rng = np.random.default_rng(12345)


def decay(energy_eV, mass_ratio):
    """sqrt(2 m E)/hbar in 1/nm."""
    return np.sqrt(2 * mass_ratio * const.m_e * energy_eV * const.e) / const.hbar * 1e-9


# ---------------- example parameters (rough typical values) ----------------
phi, mass, t0 = 3.1, 0.4, 1.5
s1, s2 = 0.16, 0.12
corr_length, temperature, voltage = 1.5, 300.0, 1.0
gate_length, gate_width = 30.0, 100.0
kinetic = 0.2
s = np.hypot(s1, s2)
kappa = decay(phi, mass)
k_out = decay(kinetic, mass)


def t_effective(kap, sig):
    return t0 - kap * sig**2


def gauss(t, sig):
    return np.exp(-(t - t0)**2 / (2 * sig**2)) / (sig * np.sqrt(2 * np.pi))


def average(func, sig, low=None):
    """Integral of func times the Gaussian density, from the definition."""
    start = t0 - 16 * sig if low is None else low
    edges = np.linspace(start, t0 + 10 * sig, 14)
    return sum(quad(lambda t: func(t) * gauss(t, sig), a, b,
                    epsabs=0, epsrel=1e-10)[0]
               for a, b in zip(edges[:-1], edges[1:]))


# ---------------- Gaussian average and current-weighted thickness ----------
for sig in (0.05, s, 0.3):
    mean_factor = average(lambda t: np.exp(-2 * kappa * t), sig)
    t_from_average = -np.log(mean_factor) / (2 * kappa)
    assert abs(t_from_average - t_effective(kappa, sig)) < 1e-7
    first = average(lambda t: t * np.exp(-2 * kappa * t), sig) / mean_factor
    second = average(lambda t: (t - first)**2 * np.exp(-2 * kappa * t), sig) / mean_factor
    assert abs(first - (t0 - 2 * kappa * sig**2)) < 1e-7
    assert abs(np.sqrt(second) - sig) < 1e-7

t_eff = t_effective(kappa, s)
t_star = t0 - 2 * kappa * s**2
flat_factor = np.exp(-2 * kappa * t0)
mean_factor = average(lambda t: np.exp(-2 * kappa * t), s)
enhancement = mean_factor / flat_factor

# ---------------- two interfaces, with and without correlation -------------
nodes, weights = np.polynomial.hermite_e.hermegauss(50)
weights = weights / weights.sum()
for c in (0.0, 0.5):
    h1 = s1 * nodes[:, None]
    h2 = s2 * (c * nodes[:, None] + np.sqrt(1 - c**2) * nodes[None, :])
    direct = np.sum(weights[:, None] * weights[None, :]
                    * np.exp(-2 * kappa * (t0 + h2 - h1)))
    variance = s1**2 + s2**2 - 2 * c * s1 * s2
    t_two_faces = -np.log(direct) / (2 * kappa)
    assert abs(t_two_faces - (t0 - kappa * variance)) < 1e-7
t_correlated = t_two_faces

# ---------------- only positive thickness ----------------------------------
cut_factors = []
for sig in (s, 0.35):
    kept = average(lambda t: np.exp(-2 * kappa * t), sig, 0.0)
    kept /= average(lambda t: 1.0, sig, 0.0)
    full = np.exp(-2 * kappa * t_effective(kappa, sig))
    predicted = ndtr((t0 - 2 * kappa * sig**2) / sig) / ndtr(t0 / sig)
    assert abs(kept / full / predicted - 1) < 1e-7
    cut_factors.append(kept / full)

# ---------------- full rectangular-barrier transmission --------------------


def rectangular(t):
    ratio = (k_out**2 + kappa**2)**2 / (4 * k_out**2 * kappa**2)
    return 1 / (1 + ratio * np.sinh(kappa * t)**2)


enh_rectangular = (average(rectangular, s, 0.0) / average(lambda t: 1.0, s, 0.0)
                   / rectangular(t0))
assert abs(enh_rectangular / enhancement - 1) < 0.02

# ---------------- voltage drop across the barrier --------------------------
kappa_V = (2 / 3 * decay(1.0, mass)
           * (phi**1.5 - (phi - voltage)**1.5) / voltage)
for thickness in (t_star, t0):
    wkb = quad(lambda z: decay(phi - voltage * z / thickness, mass), 0, thickness)[0]
    assert abs(wkb / (kappa_V * thickness) - 1) < 1e-9
enh_V = np.exp(2 * kappa_V**2 * s**2)

# ---------------- other sensitivities --------------------------------------
kT = const.k * temperature / const.e
t_eff_hot = t_effective(decay(phi - kT, mass), s)
kappa_heavy = decay(phi, 0.5)
enh_heavy = np.exp(2 * kappa_heavy**2 * s**2)
two_level = 0.5 * sum(np.exp(-2 * kappa * (t0 + d)) for d in (-s, s))
t_two_level = -np.log(two_level) / (2 * kappa)

# ---------------- spread between finite areas ------------------------------


def relative_variance(g, length, area):
    return np.pi * length**2 / area * (expi(g) - np.euler_gamma - np.log(g))


n2, side = 64, 16.0
x2 = side * np.fft.fftfreq(n2)
rho2 = np.exp(-(x2[:, None]**2 + x2[None, :]**2))
root_spectrum = np.sqrt(np.clip(np.fft.fft2(rho2).real, 0, None))
g_test = 1.0
area_means = []
for _ in range(2000):
    field = np.fft.ifft2(root_spectrum * np.fft.fft2(rng.standard_normal((n2, n2)))).real
    area_means.append(np.mean(np.exp(-np.sqrt(g_test) * field)))
area_means = np.array(area_means)
sampled_var = area_means.var() / area_means.mean()**2
formula_var = relative_variance(g_test, 1.0, side**2)
# sampling error of a variance from 2000 areas is about 3 to 4 percent
assert abs(sampled_var / formula_var - 1) < 0.15
g = 4 * kappa**2 * s**2
gate_spread = np.sqrt(relative_variance(g, corr_length, gate_length * gate_width))

# ---------------- 2D wave scattering from a rough barrier ------------------


def wave_transmission(entry, exit_face, period, dz):
    """Total transmission at normal incidence; one row of faces per sample.
    The barrier occupies entry(x) < z < exit_face(x). Grid energies are set so
    that the decay constant and outer wave number are reproduced exactly."""
    samples, n = entry.shape
    q = 2 * np.pi * np.fft.fftfreq(n, period / n)
    fourier = np.fft.fft(np.eye(n)) / np.sqrt(n)

    def in_space(diagonal):
        return fourier.conj().T @ (diagonal[:, None] * fourier)

    outer = 2 - 2 * np.cos(k_out * dz)
    barrier = 2 * np.cosh(kappa * dz) - 2 + outer
    a = 2 + dz**2 * q**2 - outer
    is_open = a < 2
    angle = np.arccos(np.clip(a / 2, -1, 1))
    closed = np.exp(-np.arccosh(np.maximum(a / 2, 1)))
    step = np.where(is_open, np.exp(1j * angle), closed)
    base, lead = in_space(a), in_space(step)
    z_grid = dz * np.arange(-round(0.9 / dz), round((t0 + 0.9) / dz) + 1)
    index = np.arange(n)
    transfer = np.broadcast_to(lead, (samples, n, n))
    product = np.broadcast_to(np.eye(n, dtype=complex), (samples, n, n))
    for z in z_grid[:0:-1]:
        filled = np.clip((np.minimum(z + dz / 2, exit_face)
                          - np.maximum(z - dz / 2, entry)) / dz, 0, 1)
        matrix = base - transfer
        matrix[:, index, index] += barrier * filled
        transfer = np.linalg.inv(matrix)
        product = product @ transfer
    source = np.full((samples, n, 1), 1 / step[0] - step[0])
    psi = np.linalg.solve(base - transfer - lead, source)
    modes = np.fft.fft((product @ psi)[..., 0], axis=1) / n
    flux = np.where(is_open, np.sin(angle), 0.0) / np.sin(angle[0])
    return np.sum(flux * np.abs(modes)**2, axis=1)


def flat_transmission(dz):
    return wave_transmission(np.zeros((1, 4)), np.full((1, 4), t0), 4.0, dz)[0]


def leaking_faces(length, samples, n):
    """Rough faces drawn from the current-weighted ensemble, spot at x = 0."""
    period = 8 * length
    rho = np.exp(-(period * np.fft.fftfreq(n))**2 / length**2)
    root = np.sqrt(np.clip(np.fft.fft(rho).real, 0, None))
    u1, u2 = (np.fft.ifft(root * np.fft.fft(rng.standard_normal((samples, n)), axis=1),
                          axis=1).real for _ in range(2))
    return (s1 * u1 + 2 * kappa * s1**2 * rho,
            t0 + s2 * u2 - 2 * kappa * s2**2 * rho, period)


def wave_to_local(entry, exit_face, period, dz):
    local = np.mean(np.exp(-2 * kappa * (exit_face - entry - t0)), axis=1)
    wave = wave_transmission(entry, exit_face, period, dz) / flat_transmission(dz)
    return wave / local


dz = 0.05
flat_wave = flat_transmission(dz)
assert abs(flat_wave / rectangular(t0) - 1) < 0.05  # grid error of the prefactor
wave_results = {}
for length in (corr_length, 4.0, 12.0):
    entry, exit_face, period = leaking_faces(length, 48, 96)
    ratios = wave_to_local(entry[:, ::2], exit_face[:, ::2], period, dz)
    wave_results[length] = (ratios.mean(), ratios.std(ddof=1) / np.sqrt(len(ratios)))
    if length == corr_length:
        coarse = ratios[:8].mean()
        fine = wave_to_local(entry[:8], exit_face[:8], period, dz / 2).mean()
        grid_shift = fine / coarse - 1
assert abs(grid_shift) < 0.10
assert abs(wave_results[12.0][0] - 1) < 0.10
short_mean, short_error = wave_results[corr_length]
assert short_mean < wave_results[12.0][0] - 3 * short_error
enh_wave = enhancement * short_mean
t_eff_wave = t0 - np.log(enh_wave) / (2 * kappa)

# ---------------- output ---------------------------------------------------
print(f"barrier height                         {phi:.2f} eV")
print(f"barrier mass                           {mass:.2f} m0")
print(f"mean thickness t0                      {t0:.3f} nm")
print(f"rms roughness, two faces               {s1:.2f}, {s2:.2f} nm")
print(f"rms thickness fluctuation s            {s:.3f} nm")
print(f"decay constant kappa                   {kappa:.4f} 1/nm")
print(f"kappa s                                {kappa*s:.4f}")
print(f"thickness reduction kappa s^2          {kappa*s**2:.4f} nm")
print(f"effective thickness t_eff              {t_eff:.4f} nm")
print(f"current-weighted thickness t*          {t_star:.4f} nm")
print(f"t*/s                                   {t_star/s:.3f}")
print(f"flat factor exp(-2 kappa t0)           {flat_factor:.4e}")
print(f"averaged factor (quadrature)           {mean_factor:.4e}")
print(f"enhancement over flat barrier          {enhancement:.3f}")
print(f"1 - factor from cut t>0, s=0.20 nm     {1-cut_factors[0]:.2e}")
print(f"factor from cut t>0, s=0.35 nm         {cut_factors[1]:.4f}")
print(f"enhancement, rectangular barrier       {enh_rectangular:.3f}")
print(f"outer kinetic energy                   {kinetic:.2f} eV")
print(f"voltage drop                           {voltage:.2f} V")
print(f"kappa_V at this drop                   {kappa_V:.4f} 1/nm")
print(f"t_eff at this drop                     {t_effective(kappa_V, s):.4f} nm")
print(f"enhancement at this drop               {enh_V:.3f}")
print(f"field at t0                            {10*voltage/t0:.2f} MV/cm")
print(f"field at t* found without voltage      {10*voltage/t_star:.2f} MV/cm")
print(f"temperature                            {temperature:.0f} K")
print(f"kT                                     {kT:.5f} eV")
print(f"t_eff shift for energy raised by kT    {t_eff_hot-t_eff:.5f} nm")
print(f"enhancement with mass 0.50 m0          {enh_heavy:.3f}")
print(f"t_eff, face correlation 0.5            {t_correlated:.4f} nm")
print(f"t_eff, two-level thickness, same s     {t_two_level:.4f} nm")
print(f"enhancement, two-level thickness       {two_level/flat_factor:.3f}")
print(f"area variance test: sampled, formula   {sampled_var:.5f}, {formula_var:.5f}")
print(f"gate length, width                     {gate_length:.0f}, {gate_width:.0f} nm")
print(f"relative rms spread between gates      {gate_spread:.3f}")
print(f"flat T: wave grid, analytic            {flat_wave:.4e}, {rectangular(t0):.4e}")
for length, (mean, error) in wave_results.items():
    print(f"wave/local, correlation {length:4.1f} nm        {mean:.3f} +- {error:.3f}")
print(f"relative shift on halving the grid     {grid_shift:.4f}")
print(f"enhancement with waves, {corr_length:.1f} nm         {enh_wave:.3f}")
print(f"t_eff with waves, {corr_length:.1f} nm               {t_eff_wave:.4f} nm")
print("every check passed")
```

Printed output:

```
barrier height                         3.10 eV
barrier mass                           0.40 m0
mean thickness t0                      1.500 nm
rms roughness, two faces               0.16, 0.12 nm
rms thickness fluctuation s            0.200 nm
decay constant kappa                   5.7049 1/nm
kappa s                                1.1410
thickness reduction kappa s^2          0.2282 nm
effective thickness t_eff              1.2718 nm
current-weighted thickness t*          1.0436 nm
t*/s                                   5.218
flat factor exp(-2 kappa t0)           3.6911e-08
averaged factor (quadrature)           4.9880e-07
enhancement over flat barrier          13.513
1 - factor from cut t>0, s=0.20 nm     9.04e-08
factor from cut t>0, s=0.35 nm         0.6150
enhancement, rectangular barrier       13.515
outer kinetic energy                   0.20 eV
voltage drop                           1.00 V
kappa_V at this drop                   5.2165 1/nm
t_eff at this drop                     1.2913 nm
enhancement at this drop               8.820
field at t0                            6.67 MV/cm
field at t* found without voltage      9.58 MV/cm
temperature                            300 K
kT                                     0.02585 eV
t_eff shift for energy raised by kT    0.00095 nm
enhancement with mass 0.50 m0          25.909
t_eff, face correlation 0.5            1.3813 nm
t_eff, two-level thickness, same s     1.3598 nm
enhancement, two-level thickness       4.949
area variance test: sampled, formula   0.01509, 0.01617
gate length, width                     30, 100 nm
relative rms spread between gates      0.324
flat T: wave grid, analytic            3.2782e-08, 3.3623e-08
wave/local, correlation  1.5 nm        0.708 +- 0.021
wave/local, correlation  4.0 nm        0.964 +- 0.004
wave/local, correlation 12.0 nm        1.007 +- 0.001
relative shift on halving the grid     -0.0096
enhancement with waves, 1.5 nm         9.572
t_eff with waves, 1.5 nm               1.3020 nm
every check passed
```
